Why a self-interaction-free local hybrid can lack the −1/r potential tail

**Question**

I use a local hybrid whose mixing function is a(r) = τ_W/τ in each spin channel. For one electron τ_W/τ = 1, so the functional is pure exact exchange and the self-interaction cancels. Far from a finite system the density is that of the HOMO alone, so I expected τ_W/τ → 1 there too, and with it an exchange potential −1/r in every direction and a HOMO energy near minus the ionization energy. For the sulfur atom my HOMO energy is higher than minus my own ΔSCF ionization energy, and τ_W/τ is far from one along some directions even at several bohr. Where does the argument break, and are the two observations connected?

**Answer**

It breaks in two independent places. The potential is a functional derivative, and half of the exchange kernel is weighted by a at the position of the orbital, not at the distant point. The tail is therefore −γ/r with γ = ½(1 + ⟨a⟩_H) < 1 even where a → 1. Separately, on a nodal plane of a nondegenerate HOMO the density is not that of the HOMO, and τ_W/τ tends to zero at large distance. In the two examples below the distant part of that plane (beyond 6 bohr in the first, beyond about 4 bohr in the second) carries about one percent or less of the deficit 1 − ⟨a⟩_H, so it is not the source of γ < 1. The eigenvalue is tied to the deficit through terms of both signs, (7) among them, whose sum is not bounded here, and through a numerical trend, so for the HOMO energy a weak connection between your two observations is indicated, not proved.

**Definitions**

Hartree atomic units are used, with real occupied orbitals φ_i of one spin, and

n = Σ φ_i², τ = ½ Σ |∇φ_i|², τ_W = |∇n|²/(8n), z = τ_W/τ.

The Cartesian coordinate normal to the nodal plane is x₃. The exchange energy of the channel is

E_x = ∫ [a e^ex + (1 − a) e^LDA] = ∫ e^LDA + ∫ a w, w = e^ex − e^LDA,

e^ex = −½ Σ_ij φ_i φ_j V_ij, V_ij(r) = ∫ φ_i(r′)φ_j(r′)/|r − r′| d³r′,

e^LDA = −¾(6/π)^(1/3) n^(4/3), v^LDA = de^LDA/dn = −(6n/π)^(1/3).

This e^ex is the conventional gauge of the energy density, and the results below are derived for it. I take a = z^m. The case m = 1 is your functional (the unscaled t-LMF), m = 0 is exact exchange, and m = 4 is a model member of the family, used to lower a in the bulk without touching the one-electron limit.

**The one-electron limit**

From ∇n = 2Σ φ_i∇φ_i,

2nτ = Σ_ij φ_i² |∇φ_j|², 2nτ_W = |∇n|²/4 = Σ_ij φ_i φ_j ∇φ_i·∇φ_j.

Symmetrizing the first sum in i and j and subtracting the second completes a square:

2n(τ − τ_W) = ½ Σ_ij |φ_i∇φ_j − φ_j∇φ_i|² = Σ_{i<j} |φ_i∇φ_j − φ_j∇φ_i|² ≡ Y,

1 − z = Y/(2nτ).   (1)

So 0 ≤ z ≤ 1. With one real orbital the sum is empty, z = 1 and a = 1 for every m, and E_x = −½∫φ²V = −J/2, with J = ∫φ²V the self-Coulomb integral. This cancels the Hartree energy J/2. It holds for every φ, so it can be differentiated: δJ = 4∫φV δφ. Defining the orbital potential by

φ_i u_i = ½ δE_x/δφ_i,

one gets u = −V → −1/r. For a complex orbital R e^(iθ), |∇φ|² = |∇R|² + R²|∇θ|² and z < 1, which is why real orbitals are assumed.

**The orbital potential for several electrons**

Vary φ_k in three groups of terms.

First, e^ex with a held fixed. In −½Σ_ij ∫∫ a(r) φ_iφ_j(r) φ_iφ_j(r′)/|r − r′| the orbital φ_k occurs at r, as i or as j, giving −aΣ_j φ_j V_kj. It also occurs at r′, again twice, giving −Σ_j φ_j V^a_kj, where

V^a_kj(r) = ∫ a(r′) φ_k(r′)φ_j(r′)/|r − r′| d³r′.

The factor ½ in the definition of u leaves −½Σ_j φ_j(aV_kj + V^a_kj). The Fock kernel is multiplied by ½[a(r) + a(r′)].

Second, (1 − a)e^LDA with a held fixed. Since δn = 2φ_k δφ_k, this gives φ_k(1 − a)v^LDA.

Third, the variation of a, which is ∫W δz with W = w a′(z). From z = |∇n|²/(8nτ),

∂z/∂n = −z/n, ∂z/∂∇n = ∇n/(4nτ), ∂z/∂τ = −z/τ.

The first gives −φ_k Wz/n. The second, after integrating ∇δn by parts, gives −φ_k∇·(W∇n/4nτ). For the third δτ = ∇φ_k·∇δφ_k, and integration by parts turns −(Wz/τ)∇φ_k·∇δφ_k into +∇·(Wz∇φ_k/τ)δφ_k, of which half is kept. Together,

φ_k u_k = −½Σ_j φ_j(aV_kj + V^a_kj) + φ_k[(1 − a)v^LDA − Wz/n − ∇·(W∇n/4nτ)] + ½∇·(Wz∇φ_k/τ).   (2)

**The tail away from the nodal plane**

Take a nondegenerate HOMO p ≡ φ_H and one lower orbital s that decays faster; further lower orbitals add terms of the same kind. Fix a direction in which p does not vanish and let r → ∞. Then n → p², τ/n tends to a positive constant, and the logarithmic derivatives of s and p stay bounded.

With y = s∇p − p∇s, (1) reads 1 − z = |y|²/(2nτ). Here |y|² is of order s²p² and nτ of order p⁴, so 1 − z = O(s²/p²). Hence a → 1, and (1 − a)v^LDA vanishes faster than s²/p².

With w/n about −1/(2r) and a′(1) = m, the first and third W terms tend to +m/(2r) and −m/(2r), while the divergence term falls as 1/r², so the three must be shown to cancel together. They come from ∫W δz = −∫W δ(1 − z), and varying p in (1),

δ(1 − z) = y·(s∇δp − δp∇s)/(nτ) − (1 − z)(δn/n + δτ/τ).

Every term carries two factors of s or ∇s. With W ~ p²/r, the contribution to p u_p is of order (p²/r)(sp)(s)/p⁴ = s²/(rp), and that to u_p of order s²/(rp²). The cancellation reflects that z = 1 is the maximum of z.

The cross term is −½(s/p)(aV_sp + V^a_sp). Both potentials fall at least as fast as 1/r, and s/p → 0.

The diagonal term remains. At large r each potential tends to its monopole: V_pp → 1/r, since p is normalized, and V^a_pp → ⟨a⟩_H/r with ⟨a⟩_H = ∫a p². Therefore

u_H → −γ/r, γ = ½(1 + ⟨a⟩_H).   (3)

The value γ = 1 needs a = 1 wherever p ≠ 0, and for m ≥ 1 that means y = 0. But y = s²∇(p/s), so p would be a constant multiple of s in an open region. Two eigenfunctions of one local Hamiltonian with different eigenvalues cannot be proportional there, because applying the Hamiltonian gives (ε_p − ε_s)s = 0. So ½ ≤ γ < 1 in such a channel, and no nodal plane entered the argument. This last step uses a local Hamiltonian; for orbitals of a nonlocal exchange operator it gives only γ ≤ 1, and γ < 1 is then a computed result, as in Example 2. One-electron self-interaction freedom is a statement about densities built from a single orbital. It places no constraint on a where the HOMO overlaps other orbitals.

In generalized Kohn–Sham theory p u_p is the exchange operator acting on the HOMO, so (3) applies directly. For a multiplicative potential I use the KLI approximation,

v^KLI = Σ φ_i²(u_i + C_i)/n, C_i = ∫φ_i² v^KLI − ∫φ_i² u_i, C_H = 0,

where C_H = 0 fixes the zero of energy. Off the plane p²/n → 1 and v^KLI → u_H. For two orbitals v^KLI = v^S + C_s s²/n with v^S = Σφ_i²u_i/n. Multiplying by s², integrating and inserting the definition of C_s gives C_s = ∫s²v^S + C_s∫s⁴/n − ∫s²u_s, so

C_s = (∫s²v^S − ∫s²u_s)/(1 − ∫s⁴/n).

**τ_W/τ on the nodal plane**

Write p = x₃ f, with f and s even in x₃. On the plane p = 0 but ∇p = f ê₃, while ∇s lies in the plane. Then

n = s², ∇n = 2s∇s, τ_W = ½|∇s|², τ = ½|∇s|² + ½f²,

z = |∇s|²/(|∇s|² + f²).   (4)

The HOMO is absent from n and τ_W but dominates τ, so z → 0 once |∇s|/f → 0. For Slater orbitals s ∝ e^(−αr), f ∝ e^(−βr), with ℓ = s/f,

z = α²ℓ²/(1 + α²ℓ²), ℓ ∝ e^(−(α−β)r).

Just off the plane, for ℓ small and x₃ of order ℓ: n = f²(ℓ² + x₃²), the normal component of ∇n is 2x₃f², the in-plane components are of order f²ℓ², and τ ≈ f²/2. So τ_W ≈ 4x₃²f⁴/[8f²(ℓ² + x₃²)] and

z ≈ x₃²/(x₃² + ℓ²).   (5)

The dip is a slab of half-width ℓ that thins exponentially. Its weight in ⟨a⟩_H is small twice over, since p²(1 − z) ≈ f²x₃²ℓ²/(x₃² + ℓ²) ≤ s².

The exponential rate assumes that each orbital decays with its own exponent, as in a local potential. With nonlocal exchange the equation for s has a source proportional to pV_sp ~ p/r², so s acquires a tail with the HOMO exponent and s/p falls as a power of r. The limits survive and the approach is slower; this is a leading-order argument that I have not tested.

A degenerate HOMO shell behaves differently again. For p_k = x_k f, k = 1, 2, 3, with f = e^(−βr): n = r²f², ∇n = 2rf²(1 − βr) r̂, so 2τ_W = f²(1 − βr)². Also 2τ = Σ|f ê_k + x_k∇f|² = f²(3 − 2βr + β²r²) = f²[(1 − βr)² + 2]. Then z = (1 − βr)²/[(1 − βr)² + 2], which tends to one in all directions with 1 − z ≈ 2/(βr)².

**The KLI potential on the plane**

The product p u_p is smooth and odd in x₃, so p·(p u_p) vanishes on the plane, n = s², and v^KLI = u_s + C_s. Evaluate (2) for s, with ε = s²/f² → 0 and m ≥ 1.

The nonlocal cross term has the factor p = 0. The diagonal term is −½(aV_ss + V^a_ss) → −⟨a⟩_s/(2r), because a = z^m → 0 by (4). The term (1 − a)v^LDA is proportional to s^(2/3) and decays exponentially. The term −Wz/n is of order ε/r. The τ term divided by s is (1/2s)[∇(Wz/τ)·∇s + (Wz/τ)∇²s]; ∇s is in the plane, where all logarithmic derivatives are bounded, and Wz/τ ~ (s²/r)ε/f² = ε²/r. The divergence expands as

−∇·(W∇n/4nτ) = −[∇W·∇n + W∇²n − W∇n·(∇n/n + ∇τ/τ)]/(4nτ).

On the plane ∇n = 2s∇s is in the plane and of order s², W is at most of order s²/r, and nτ ~ s²f². The first and third pieces are thus of order ε/r. The second is not small, because

∇²n = ∇²(s²) + 2|∇p|² + 2p∇²p → 2f²,

and with τ → f²/2 it becomes −W·2f²/(4n·f²/2) = −W/n = −a′(z) w/n. On the plane e^ex = −½s²V_ss, so w/n → −1/(2r), and a′(0) is 1 for m = 1 and 0 for m > 1. Hence

u_s → (δ_m1 − ⟨a⟩_s)/(2r) for m ≥ 1, u_s → −1/r for m = 0,   (6)

the second case following from a = 1 and W = 0. For your functional the 1/r term on the plane is repulsive, with coefficient ½(1 − ⟨a⟩_s) > 0. It arises from the curvature of n across the node, to which a = z responds linearly. The offset C_s is present for exact exchange too and is a property of the nodal plane in KLI, not of local hybrids. These in-plane results are shown for KLI; I make no claim for the full optimized effective potential.

**The eigenvalue**

Give the HOMO an occupation f_H, so that √f_H p replaces p. At self-consistency the energy is stationary against orbital changes, and only the explicit dependence remains (Janak's theorem):

∂E/∂f_H = ε_H = ⟨p| −½∇² + v_nuc + v_Hartree + v_c |p⟩ + ∫p² u_p.

Integrating from the cation to the neutral atom along a path that removes this electron,

IP(ΔSCF) = −∫₀¹ ε_H(f) df, ε_H(1) + IP = ε_H(1) − ∫₀¹ ε_H(f) df.

The mismatch vanishes if E is linear in f, as for the exact ensemble functional. It is positive (eigenvalue too shallow) if E is convex and negative if E is concave. This is the measure used below.

The self term of ∫p²u_p is −½∫p²(aV_pp + V^a_pp). Exchanging r and r′ shows the two halves to be equal, so it is −∫a p²V_pp. The Hartree potential contains +∫p²V_pp. Their sum is

∫(1 − a) p² V_pp ≥ 0,   (7)

an uncancelled self-repulsion weighted by the same density p²(1 − a) whose integral is 1 − ⟨a⟩_H = 2(1 − γ). This is one link between tail and eigenvalue, but it does not fix the sign of the error: the LDA term ∫(1 − a)p² v^LDA ≤ 0 carries the same weight with the opposite sign, and the part of the exchange with the other orbitals that is lost relative to exact exchange also carries the factor 1 − a. The LDA term, the W terms, the cross terms and relaxation also enter ε_H, and I have no bound on their sum. "Too shallow" is therefore a numerical finding for a given system and functional, not a theorem.

**Example 1: two Slater orbitals**

Take a normalized 1s orbital with α = 1 and a normalized 2p orbital along x₃ with β = 0.5 bohr⁻¹, of the same spin. These are round model parameters and the orbitals are not self-consistent; (2) to (6) do not require that. The numerical check compares (2) with finite differences of E_x in both norms and both exponents, to 10⁻⁴, and compares the tails of (2), extrapolated from r = 30 and 40 bohr, with (3) and (6), to 2×10⁻⁴.

With the 2p electron alone, E_x = −0.097852 Ha by quadrature, and the closed-form J = 0.195703 Ha gives −J/2 = −0.097852 Ha.

With both electrons, at r = 4 bohr ℓ = 0.7656 bohr. On the plane z = 0.5861/1.5861 = 0.3695, as printed. On the axis p = rf, so s²/p² = (0.7656/4)² = 0.03663, p′/p = 1/4 − 1/2 = −0.25 and s′/s = −1. Dividing numerator and denominator of (1) by p⁴,

1 − z = 0.03663 × 0.75²/[(1 + 0.03663)(0.03663 + 0.25²)] = 0.02060/0.10276 = 0.2005,

in agreement with z = 0.7995. At r = 8, 12 and 20 bohr the axis values are 0.999535, 0.999997 and 1.000000, and the plane values 1.06×10⁻², 1.97×10⁻⁴ and 6.6×10⁻⁸. At 20 bohr ℓ = 2.57×10⁻⁴ bohr, and z at height ℓ is 0.500000, as (5) requires. The filled shell at βr = 10 gives 81/83 = 0.97590.

For the tails:

m = 1: γ = ½(1 + 0.83221) = 0.91611; plane coefficient ½(1 − 0.80854) = +0.09573.

m = 4: γ = ½(1 + 0.59394) = 0.79697; plane coefficient −½ × 0.48683 = −0.24341.

m = 0: γ = 1; plane coefficient −1.

The extrapolated r·u_p equals −γ both on the axis and at cos θ = 0.6, to the five printed decimals, and r·u_s on the plane equals the stated coefficient.

At r = 30 bohr on the plane, v^KLI = C_s + coefficient/30. For m = 1 this is 0.15346 + 0.00319 = 0.15665 Ha (full formula 0.15666), for m = 4 it is 0.11581 − 0.00811 = 0.10770 Ha (0.10769), and for m = 0 it is 0.16589 − 0.03333 = 0.13256 Ha (0.13255). The offset exceeds the 1/r term in all three cases. On the axis, m = 0 gives −0.03378 Ha instead of −1/30 = −0.03333 Ha. The difference is the quadrupole term Q/r³ of V_pp. Here ⟨r²⟩ = (6!/4!)/(2β)² = 30 bohr² and ⟨P₂⟩ = ½(3 × 3/5 − 1) = 2/5, so Q = 12 bohr² and Q/30³ = 0.00044 Ha. For m = 1 the axis value is −0.03097 Ha against −γ/30 = −0.03054 Ha.

The region r > 6 bohr holds 28.5 % of the HOMO norm but 0.72 % of 1 − ⟨a⟩_H for m = 1 and about 1.2 % for m = 4. That region contains the whole distant nodal slab, so these shares are upper bounds on its contribution to the deficit. The radial share depends strongly on the cut (r > 4 bohr holds 19 % and 25 %), but little of it lies near the plane: the wedge |cos θ| < 0.3, taken over all radii, holds about 3 % of the deficit for both m.

**Example 2: the sulfur atom**

The calculation is spin-unrestricted, self-consistent generalized Kohn–Sham in aug-cc-pVTZ, with the exchange above plus LYP correlation, for S (³P, nine α and seven β electrons) and S⁺ (⁴S, nine and six). The highest β orbital of S is the 3p orbital along x₃, odd under reflection in the plane x₃ = 0, and removing it gives the cation. The check confirms the exchange matrix against the analytic one for m = 0, Fock elements against energy differences for m = 1 and 4, and ε_H against ∂E/∂f_H.

The one-electron condition holds. For that 3p orbital alone J/2 = 0.23106 Ha (m = 1), and E_xc + J/2, LYP included, is at the level of rounding, 10⁻¹³ Ha.

For m = 1 the β-channel z at r = 2, 4, 6 and 8 bohr is 0.977, 0.990, 0.998 and 0.995 on the axis, and 0.59, 0.63, 0.47 and 0.20 on the plane. The plane values are far from one and fall beyond 4 bohr, but within this range they are not close to zero, and the plane row is not monotonic. These values depend on how well the Gaussian basis describes the tail. In aug-cc-pVQZ and in a larger, more diffuse basis the plane value at 6 bohr is 0.49, that at 8 bohr lies between 0.17 and 0.20, and the axis values move by up to 0.005 and rise monotonically, so the slight drop on the axis at 8 bohr is a basis artefact. The cause of the slow fall on the plane was not isolated. The limit z → 0 is demonstrated in the Slater model, not in this basis. The α channel, with its filled 3p shell, gives 0.67, 0.89, 0.96 and 0.98 on the axis, a slower approach to one than in the β channel. A slow approach is also what the filled-shell formula gives, but that formula assumes a single exponential and an exact degeneracy, neither of which holds here, so it should not be used to predict the values themselves.

The numbers below belong to aug-cc-pVTZ. Larger bases lower E(S) by 3 to 4 mHa and move IP, ε_H and ε_H + IP by at most 0.006 eV and ⟨a⟩_H by at most 0.0003, so the last digits in Ha are not basis-converged. The values of γ for sulfur are computed from ⟨a⟩_H through (3) and are not read from the tail:

m = 0: γ = 1; IP = 398.13823 − 397.75822 = 0.38001 Ha = 10.34 eV; ε_H = −0.41075 Ha = −11.18 eV; ε_H + IP = −0.84 eV.

m = 1: γ = ½(1 + 0.7687) = 0.884; IP = 397.42323 − 397.04804 = 0.37519 Ha = 10.21 eV; ε_H = −0.35858 Ha = −9.76 eV; ε_H + IP = +0.45 eV.

m = 4: γ = ½(1 + 0.5689) = 0.784; IP = 396.57656 − 396.20681 = 0.36975 Ha = 10.06 eV; ε_H = −0.31801 Ha = −8.65 eV; ε_H + IP = +1.41 eV.

Your functional is too shallow by 0.45 eV relative to its own ΔSCF value, and the m = 4 member by 1.41 eV, although both are free of one-electron self-interaction. Exact exchange with LYP, which has γ = 1, errs the other way by 0.84 eV, so a −1/r exchange tail does not make the eigenvalue right either. The total energy of S rises by 398.138 − 397.423 = 0.715 Ha from m = 0 to m = 1, while the three ΔSCF values span 10.06 to 10.34 eV, next to a measured value of 10.36 eV. Against either end of that span the signs are unchanged: m = 1 is shallow by 10.06 − 9.76 = 0.30 to 10.34 − 9.76 = 0.58 eV.

The mismatch grows with the deficit 1 − ⟨a⟩_H, which is 0, 0.2313 and 0.4311. The slopes are (0.45 + 0.84)/0.2313 = 5.6 eV and (1.41 − 0.45)/0.1998 = 4.8 eV per unit deficit. This is the sign of (7), but the trend cannot be assigned to (7). At the self-consistent orbitals for m = 1, (7) is +3.4 eV and the LDA term −4.2 eV, so these two together are negative; the exchange with the other orbitals that is lost relative to exact exchange adds +2.0 eV and the W terms +0.4 eV (for m = 4: +6.2, −7.1, +3.3 and +0.35 eV). Three points in one atom show a trend and not a law.

On the connection between your observations, two results matter. The region beyond about 3.8 bohr (the radial grid cells from r = 4.03 bohr outward, which cover all of r > 4 bohr) holds 6.2 % of the HOMO norm and 0.59 % of the deficit for m = 1 (6.0 % and 0.84 % for m = 4), so the distant failure of τ_W/τ contributes under one percent of it; the part of the plane inside 4 bohr was not separated from the rest of the bulk. And the β channel of S⁺, whose highest orbital is 3s and has no nodal plane, has γ = ½(1 + 0.7373) = 0.869 for m = 1 and ½(1 + 0.5197) = 0.760 for m = 4, both lower than in the neutral atom. In larger bases these two values become 0.868 and 0.758, and the tail shares of the deficit 0.55 % (m = 1) and 0.82 to 0.86 % (m = 4). Repairing a on the distant nodal plane would change the in-plane term (6), but by (3) it could raise γ for m = 1 by at most ½ × 0.0059 × 0.2313 ≈ 0.0007 at fixed orbitals. To raise γ appreciably, the mixing function has to rise where the HOMO overlaps the other orbitals of its spin.

Values computed for the example and the checks

```
A: alpha=1.0 beta=0.5 1/bohr
one 2p electron: E_x=-0.097852 Ha, J=0.195703 Ha
r=4 bohr: z axis=0.799488 z plane=3.695e-01 width l=7.656e-01 bohr
r=8 bohr: z axis=0.999535 z plane=1.062e-02 width l=1.036e-01 bohr
r=12 bohr: z axis=0.999997 z plane=1.966e-04 width l=1.402e-02 bohr
r=20 bohr: z axis=1.000000 z plane=6.596e-08 width l=2.568e-04 bohr
z at height l above plane, r=20 bohr: 0.500000
filled p shell r=20 bohr: z=0.97590
m=0: E_x=-0.42742 Ha <a>_s=1.00000 <a>_p=1.00000 gamma=1.00000
  lim r*u_p axis=-1.00000 cos=0.6: -1.00000; lim r*u_s plane=-1.00000 (formula -1.00000) Ha bohr
  C_s=0.16589 Ha; v_KLI(r=30) axis=-0.03378 plane=0.13255 Ha
m=1: E_x=-0.41778 Ha <a>_s=0.80854 <a>_p=0.83221 gamma=0.91611
  lim r*u_p axis=-0.91611 cos=0.6: -0.91611; lim r*u_s plane=0.09573 (formula 0.09573) Ha bohr
  C_s=0.15346 Ha; v_KLI(r=30) axis=-0.03097 plane=0.15666 Ha
  share of 1-<a>_p from r>6 bohr=0.0072; share of p norm there=0.2850
m=4: E_x=-0.40227 Ha <a>_s=0.48683 <a>_p=0.59394 gamma=0.79697
  lim r*u_p axis=-0.79697 cos=0.6: -0.79697; lim r*u_s plane=-0.24341 (formula -0.24341) Ha bohr
  C_s=0.11581 Ha; v_KLI(r=30) axis=-0.02698 plane=0.10769 Ha
  share of 1-<a>_p from r>6 bohr=0.0115; share of p norm there=0.2850
B: S 3P / S+ 4S, aug-cc-pVTZ (50 AO), GKS, a=z^m + Slater + LYP
m=0: E(S)=-398.13823 E(S+)=-397.75822 Ha; <a>_H=1.0000 gamma=1.0000
  eps_H=-0.41075 Ha=-11.18 eV (dE/df=-0.41075 Ha); IP(dSCF)=0.38001 Ha=10.34 eV
  eps_H+IP=-0.84 eV; S+ beta 3s: <a>=1.0000 gamma=1.0000
m=1: 3p_z alone: J/2=0.23106 Ha, E_xc+J/2=-2.4e-13 Ha
m=1: E(S)=-397.42323 E(S+)=-397.04804 Ha; <a>_H=0.7687 gamma=0.8843
  eps_H=-0.35858 Ha=-9.76 eV (dE/df=-0.35858 Ha); IP(dSCF)=0.37519 Ha=10.21 eV
  eps_H+IP=0.45 eV; S+ beta 3s: <a>=0.7373 gamma=0.8687
  r>4 bohr: share of 1-<a>_H=0.0059, of HOMO norm=0.0620
  r=2 bohr: z_beta axis=0.9766 plane=0.5898; z_alpha axis=0.6712
  r=4 bohr: z_beta axis=0.9904 plane=0.6274; z_alpha axis=0.8871
  r=6 bohr: z_beta axis=0.9979 plane=0.4713; z_alpha axis=0.9584
  r=8 bohr: z_beta axis=0.9954 plane=0.1969; z_alpha axis=0.9804
m=4: 3p_z alone: J/2=0.23308 Ha, E_xc+J/2=-2.5e-13 Ha
m=4: E(S)=-396.57656 E(S+)=-396.20681 Ha; <a>_H=0.5689 gamma=0.7845
  eps_H=-0.31801 Ha=-8.65 eV (dE/df=-0.31801 Ha); IP(dSCF)=0.36975 Ha=10.06 eV
  eps_H+IP=1.41 eV; S+ beta 3s: <a>=0.5197 gamma=0.7598
  r>4 bohr: share of 1-<a>_H=0.0084, of HOMO norm=0.0599
```
